# Pyroelectric divergence of a two-dimensional Ising order-disorder ferroelectric: a program that tests the result

```python
# Result under test: a planar order-disorder ferroelectric with two-state dipoles
# on a square lattice has P = P0*M, M = (1 - sinh(2K)**-4)**(1/8), K = J/(k T),
# and its pyroelectric coefficient p = dP/dT diverges as t**(-7/8), t = 1 - T/Tc.
# Mean-field theory also gives a divergence, but with exponent -1/2.
# Symbols: J neighbour coupling, tau = T/Tc, P0 saturated polarization,
# width = number of sites around a cylinder (strip with periodic rows).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import k0, zeta

K_CRIT = 0.5 * np.log(1 + np.sqrt(2))


def magnetization(tau):
    return (1 - np.sinh(2 * K_CRIT / tau) ** -4) ** 0.125


def slope_exact(tau):
    """Derived dM/dtau."""
    K = K_CRIT / tau
    return -(K / tau) * np.cosh(2*K) * np.sinh(2*K)**-5 * magnetization(tau)**-7


def mean_field_m(tau):
    low = 0.5 * np.sqrt(3 * (1 - tau))
    return brentq(lambda m: m - np.tanh(m / tau), low, 1.0, xtol=1e-15)


def slope_mean_field(tau):
    """Derived dm/dtau for m = tanh(m/tau)."""
    m = mean_field_m(tau)
    g = (1 - m * m) / tau
    return -(m / tau) * g / (1 - g)


def local_exponent(slope, t):
    f = 1.001
    return np.log(slope(1 - t*f) / slope(1 - t/f)) / (2 * np.log(f))


def spin_table(width):
    states = np.arange(2 ** width)
    return 1.0 - 2.0 * ((states[:, None] >> np.arange(width)) & 1)


def parity_blocks(width, K):
    """Transfer matrix in the sectors even and odd under reversal of all spins."""
    spins = spin_table(width)[: 2 ** (width - 1)]
    half = np.exp(0.5 * K * (spins * np.roll(spins, 1, axis=1)).sum(axis=1))
    overlap = K * (spins @ spins.T)
    weight = half[:, None] * half[None, :]
    return spins, 2*np.cosh(overlap)*weight, 2*np.sinh(overlap)*weight


def strip_magnetization(width, tau):
    """Spin matrix element between the leading even and odd eigenvectors."""
    spins, even, odd = parity_blocks(width, K_CRIT / tau)
    start = np.ones(len(spins))
    v_even = eigsh(even, k=1, which="LA", v0=start)[1][:, 0]
    v_odd = eigsh(odd, k=1, which="LA", v0=start)[1][:, 0]
    return abs(np.sum(v_even * v_odd * spins[:, 0]))


def symbol_coefficients(K, q, count):
    """Fourier coefficients of the unit-modulus symbol on wave numbers q."""
    a1 = np.exp(-2*K) * np.tanh(K)
    a2 = np.exp(-2*K) / np.tanh(K)
    F = (1 - a1*np.exp(1j*q)) * (1 - a2*np.exp(-1j*q))
    phase = F / abs(F)
    column = [np.mean(np.exp(1j*q*n) * phase).real for n in range(count)]
    row = [np.mean(np.exp(-1j*q*n) * phase).real for n in range(count)]
    return np.array(column), np.array(row)


def strip_in_field(width, K, field):
    """Magnetization and log of leading eigenvalue; field = mu*E/(k T)."""
    spins = spin_table(width)
    total = spins.sum(axis=1)
    bonds = (spins * np.roll(spins, 1, axis=1)).sum(axis=1)
    half = np.exp(0.5 * (K * bonds + field * total))
    v = np.exp(0.1 * total)
    v /= np.linalg.norm(v)
    for _ in range(150):
        w = (half * v).reshape((2,) * width)
        for axis in range(width):
            w = np.exp(K) * w + np.exp(-K) * np.flip(w, axis)
        w = half * w.reshape(-1)
        norm = np.linalg.norm(w)
        v = w / norm
    return np.sum(v * v * total) / width, np.log(norm)


# --- correlations and gap of a finite strip against the free-fermion formulas
width, K = 8, K_CRIT / 0.8
spins, even, _ = parity_blocks(width, K)
values, vectors = np.linalg.eigh(even)
top = vectors[:, -1]
q_strip = (2 * np.arange(width) + 1) * np.pi / width
col, row = symbol_coefficients(K, q_strip, width)
for r in range(1, width):
    direct = np.sum(top**2 * spins[:, 0] * spins[:, r])
    assert abs(direct - np.linalg.det(toeplitz(col[:r], row[:r]))) < 1e-9


def mode_energy(K, q):
    return np.arccosh(np.cosh(2*K)**2 / np.sinh(2*K) - np.cos(q))


gap = np.log(values[-1] / values[-2])
assert abs(gap - 2 * mode_energy(K, np.pi / width)) < 1e-9

# --- long-distance limit of the determinant against M squared
q_fine = (2 * np.arange(4096) + 1) * np.pi / 4096
col, row = symbol_coefficients(K, q_fine, 60)
far_correlation = np.linalg.det(toeplitz(col, row))
assert abs(far_correlation - magnetization(0.8)**2) < 1e-9

# --- strip magnetization and its temperature derivative against the formulas
# (tolerances allow for the finite width, whose effect dies off exponentially)
strip_07, strip_08 = strip_magnetization(12, 0.7), strip_magnetization(12, 0.8)
assert abs(strip_07 - magnetization(0.7)) < 1e-4
assert abs(strip_08 - magnetization(0.8)) < 2e-3
step = 0.005
strip_slope = (strip_magnetization(10, 0.7 + step)
               - strip_magnetization(10, 0.7 - step)) / (2 * step)
assert abs(strip_slope / slope_exact(0.7) - 1) < 5e-3

# --- critical exponent without the magnetization formula: decay with width at Tc
crit = {w: strip_magnetization(w, 1.0) for w in (10, 12)}
width_exponent = np.log(crit[12] / crit[10]) / np.log(12 / 10)
assert abs(width_exponent + 0.125) < 0.005

# --- leading law, first correction and exponents
B = (4 * np.sqrt(2) * np.log(1 + np.sqrt(2))) ** 0.125
correction = 9 / 8 * (1 - 9 * K_CRIT / np.sqrt(2))
t = 1e-4
ratio = slope_exact(1 - t) / (-(B / 8) * t ** -0.875)
assert abs((ratio - 1) / t - correction) < 0.02
exp_exact = local_exponent(slope_exact, 1e-6)
exp_mf = local_exponent(slope_mean_field, 1e-6)
assert abs(exp_exact + 7 / 8) < 1e-4 and abs(exp_mf + 0.5) < 1e-4
difference = (mean_field_m(0.9001) - mean_field_m(0.8999)) / 2e-4
assert abs(difference / slope_mean_field(0.9) - 1) < 1e-4
assert abs(slope_mean_field(1 - t) / (-np.sqrt(3) / 2 * t**-0.5) - 1) < 1e-3
xi_test = 1 / (2 * mode_energy(K_CRIT / (1 - 1e-3), 0.0))
assert abs(xi_test * 8 * K_CRIT * 1e-3 - 1) < 0.01

# --- example: one model layer, with Tc and P0 of the size known for bulk CuInP2S6
Tc, P0, a, d = 310.0, 4.0, 0.6, 0.7            # K, uC/cm2, nm, nm
gap_nm, eps_b, region = 1.0, 5.0, 100.0        # plate gap, background, region size
barrier, bias, expansion = 0.2, 0.1, 5e-5      # eV, MV/cm, 1/K
mu = P0 * 1e-2 * a * a * d * 1e-27             # C m
kTc = const.k * Tc
J = K_CRIT * kTc
meV = const.e * 1e-3
p_unit = P0 * 1e4 / Tc                         # uC/(m2 K)

# --- dipolar interaction beyond nearest neighbours
dip = mu**2 / (4*np.pi*const.epsilon_0*eps_b) / 1e-27 / meV   # meV nm3
grid = np.arange(-400, 401)
r2 = (grid[:, None]**2 + grid[None, :]**2).astype(float)
inside = (r2 > 0) & (r2 < 400**2)
direct_sum = np.sum(r2[inside] ** -1.5) + 2 * np.pi / 400
dirichlet = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 8
lattice_sum = 4 * zeta(1.5, 1) * dirichlet
assert abs(direct_sum - lattice_sum) < 1e-3
open_tail = dip * (lattice_sum - 4) / a**3


def screened(rho):
    """Midplane dipole pair between grounded plates, in nm**-3."""
    k = 2 * np.pi * np.arange(1, 21) / gap_nm
    return 4 / gap_nm * np.sum(k**2 * k0(k * rho))


rho = np.sqrt(2) * a
z = np.arange(-20000, 20001) * gap_nm
images = np.sum((rho**2 - 2 * z**2) / (rho**2 + z**2) ** 2.5)
assert abs(images - screened(rho)) < 1e-6
plate_tail = dip * sum(screened(a * np.hypot(i, j)) for i in range(-8, 9)
                       for j in range(-8, 9) if i*i + j*j > 1)
assert plate_tail < 0.1 * 4 * J / meV < open_tail

# --- bias field: strips of two widths
lam = [strip_in_field(8, K_CRIT, h)[1] for h in (0.0235, 0.0245)]
m_direct = strip_in_field(8, K_CRIT, 0.024)[0]
assert abs((lam[1] - lam[0]) / 0.001 / 8 - m_direct) < 1e-4


def biased(width, T):
    kT = const.k * T
    return strip_in_field(width, J / kT, mu * bias * 1e8 / kT)[0]


def biased_p(width, T):
    return P0 * 1e4 * (biased(width, T + 1) - biased(width, T - 1)) / 2


m_bias = biased(14, Tc)
p_bias, p_bias_12 = biased_p(14, Tc), biased_p(12, Tc)
p_bias_300, p_bias_300_12 = biased_p(14, 300.0), biased_p(12, 300.0)
assert abs(p_bias_12 / p_bias - 1) < 0.05
assert abs(p_bias_300_12 / p_bias_300 - 1) < 0.05

# --- two-state approximation for a copper ion of charge e in a quartic well
x0 = mu / const.e
mass = 63.5 * const.atomic_mass
root = np.sqrt(2 * mass * barrier * const.e) * x0 / const.hbar
wkb = root * quad(lambda x: 1 - x * x, -1, 1)[0]
t_round = a / (8 * K_CRIT * region)
cross = brentq(lambda s: slope_exact(1-s) / slope_mean_field(1-s) - 1, 1e-4, 0.05)

print(f"critical coupling J/(k Tc): {K_CRIT:.5f}")
print(f"far correlation, T=0.8 Tc: {far_correlation:.6f}")
print(f"M squared from formula, T=0.8 Tc: {magnetization(0.8)**2:.6f}")
print(f"M at 0.7 Tc, strip of 12 / formula: {strip_07:.6f} / {magnetization(0.7):.6f}")
print(f"M at 0.8 Tc, strip of 12 / formula: {strip_08:.6f} / {magnetization(0.8):.6f}")
print(f"dM/d(T/Tc) at 0.7 Tc, strip / formula: {strip_slope:.5f} / {slope_exact(0.7):.5f}")
print(f"width exponent at Tc (widths 10, 12): {width_exponent:.5f}")
print(f"amplitude B: {B:.5f};  B/8: {B/8:.5f}")
print(f"first correction coefficient of t in p: {correction:.4f}")
print(f"local exponent of p at t=1e-6, exact / mean field: {exp_exact:.5f} / {exp_mf:.5f}")
print(f"inputs: Tc {Tc:.0f} K, P0 {P0:.1f} uC/cm2, a {a:.1f} nm, d {d:.1f} nm")
print(f"dipole moment mu: {mu:.3e} C m;  mu/e: {x0*1e9:.4f} nm")
print(f"coupling J: {J/meV:.2f} meV;  4J: {4*J/meV:.2f} meV;  k Tc: {kTc/meV:.2f} meV")
print(f"mean-field Tc for this J: {4*K_CRIT*Tc:.1f} K")
print(f"scale P0/Tc: {p_unit:.2f} uC/(m2 K)")
for below in (30.0, 10.0, 3.0, 1.0):
    s = below / Tc
    print(f"Tc-T={below:.0f} K: P {P0*magnetization(1-s):.3f} uC/cm2, "
          f"p {p_unit*slope_exact(1-s):.1f} uC/(m2 K)")
    print(f"   leading law {-p_unit*B/8*s**-0.875:.1f}, "
          f"mean field {p_unit*slope_mean_field(1-s):.1f} uC/(m2 K)")
    print(f"   local exponent exact {local_exponent(slope_exact, s):.4f}, "
          f"mean field {local_exponent(slope_mean_field, s):.4f}")
print(f"exact and mean-field p equal at Tc-T: {cross*Tc:.2f} K")
print(f"plate gap {gap_nm:.1f} nm, background permittivity {eps_b:.1f}")
print(f"dipolar tail beyond neighbours, no plates, background filling all space: {open_tail:.2f} meV")
print(f"dipolar tail beyond neighbours, with ideal metal plates: {plate_tail:.2f} meV")
print(f"tail over 4J, no plates / plates: {open_tail*meV/4/J:.3f} / {plate_tail*meV/4/J:.3f}")
print(f"correlation length equals region size of {region:.0f} nm at Tc-T: {t_round*Tc:.2f} K")
print(f"bias {bias:.1f} MV/cm ({bias*gap_nm*100:.0f} mV over gap), mu E: {mu*bias*1e8/meV:.3f} meV")
print(f"biased P at Tc: {P0*m_bias:.3f} uC/cm2")
print(f"biased p at Tc: {p_bias:.1f} uC/(m2 K); shift width 12 to 14: {p_bias-p_bias_12:.2f}")
print(f"biased p at 300 K: {p_bias_300:.1f} uC/(m2 K); shift 12 to 14: {p_bias_300-p_bias_300_12:.2f}")
print(f"barrier {barrier:.1f} eV: WKB tunnelling exponent at well-bottom energy {wkb:.1f}")
print(f"barrier-top Boltzmann factor at Tc: {np.exp(-barrier*const.e/kTc):.1e}")
print(f"rms in-well motion over well distance, harmonic estimate: {np.sqrt(kTc/(8*barrier*const.e)):.3f}")
print(f"expansion {expansion:.0e} 1/K: geometric part of p at 300 K: "
      f"{-expansion*P0*1e4*magnetization(300/Tc):.2f} uC/(m2 K)")
print("done: every assertion held")
```

Output:

```
critical coupling J/(k Tc): 0.44069
far correlation, T=0.8 Tc: 0.910899
M squared from formula, T=0.8 Tc: 0.910899
M at 0.7 Tc, strip of 12 / formula: 0.980539 / 0.980539
M at 0.8 Tc, strip of 12 / formula: 0.954418 / 0.954410
dM/d(T/Tc) at 0.7 Tc, strip / formula: -0.17649 / -0.17647
width exponent at Tc (widths 10, 12): -0.12413
amplitude B: 1.22241;  B/8: 0.15280
first correction coefficient of t in p: -2.0301
local exponent of p at t=1e-6, exact / mean field: -0.87500 / -0.50000
inputs: Tc 310 K, P0 4.0 uC/cm2, a 0.6 nm, d 0.7 nm
dipole moment mu: 1.008e-29 C m;  mu/e: 0.0629 nm
coupling J: 11.77 meV;  4J: 47.09 meV;  k Tc: 26.71 meV
mean-field Tc for this J: 546.5 K
scale P0/Tc: 129.03 uC/(m2 K)
Tc-T=30 K: P 3.572 uC/cm2, p -122.1 uC/(m2 K)
   leading law -152.2, mean field -316.3 uC/(m2 K)
   local exponent exact -1.1211, mean field -0.6395
Tc-T=10 K: P 3.160 uC/cm2, p -371.8 uC/(m2 K)
   leading law -397.9, mean field -597.9 uC/(m2 K)
   local exponent exact -0.9454, mean field -0.5410
Tc-T=3 K: P 2.732 uC/cm2, p -1118.6 uC/(m2 K)
   leading law -1141.0, mean field -1122.7 uC/(m2 K)
   local exponent exact -0.8951, mean field -0.5118
Tc-T=1 K: P 2.385 uC/cm2, p -2964.2 uC/(m2 K)
   leading law -2983.8, mean field -1959.9 uC/(m2 K)
   local exponent exact -0.8816, mean field -0.5039
exact and mean-field p equal at Tc-T: 2.97 K
plate gap 1.0 nm, background permittivity 5.0
dipolar tail beyond neighbours, no plates, background filling all space: 26.56 meV
dipolar tail beyond neighbours, with ideal metal plates: 2.20 meV
tail over 4J, no plates / plates: 0.564 / 0.047
correlation length equals region size of 100 nm at Tc-T: 0.53 K
bias 0.1 MV/cm (10 mV over gap), mu E: 0.629 meV
biased P at Tc: 3.288 uC/cm2
biased p at Tc: -176.7 uC/(m2 K); shift width 12 to 14: 3.66
biased p at 300 K: -135.1 uC/(m2 K); shift 12 to 14: 1.79
barrier 0.2 eV: WKB tunnelling exponent at well-bottom energy 65.4
barrier-top Boltzmann factor at Tc: 5.6e-04
rms in-well motion over well distance, harmonic estimate: 0.129
expansion 5e-05 1/K: geometric part of p at 300 K: -1.58 uC/(m2 K)
done: every assertion held
```
